\section*{Winterbottom shape of a supported crystal with {100} facets}

\section*{Question}

I am working on size effects in small oxide crystals, the kind of islands one might have at the start of film growth on a capacitor electrode, and I am stuck on an exercise. A supported crystal has only $\{100\}$ facets, of surface energy $1.0\ \mathrm{J/m^2}$, and its adhesion work on the substrate is $0.8\ \mathrm{J/m^2}$. I am asked to use the Winterbottom construction to obtain a height-to-width ratio of 0.6.

I drew the side planes and the top plane at distance 1.0 from the Wulff centre and the substrate plane at distance 0.8 below it. The height is then 1.8 and the width 2.0, so I get 0.9. What is wrong? I would also like to know whether the construction really gives the lowest energy, or just the best box, and whether the ratio would mean anything for an island about 10 nm wide.

\section*{Answer}

\subsection*{Which energy belongs to the bottom face}

The adhesion work is not the energy of the bottom face. It is the energy needed to separate the crystal from the substrate, per unit contact area. Let $g$ be the energy of a free $\{100\}$ face, $g_{\rm sub}$ that of the bare substrate and $g_{\rm int}$ that of the interface. Separation destroys the interface and creates two free surfaces, so
\begin{equation}
W=g+g_{\rm sub}-g_{\rm int}.
\label{eq:W}
\end{equation}
Now put the crystal on the substrate. Each unit of contact area replaces bare substrate by interface, at a cost
\begin{equation}
g_{\rm int}-g_{\rm sub}=g-W=1.0-0.8=0.2\ \mathrm{J/m^2}.
\label{eq:bottom}
\end{equation}
This is the effective energy of the bottom face. The substrate enters through $W$ alone; $g_{\rm sub}$ and $g_{\rm int}$ are not needed separately.

I assume that a (001) face lies on a flat, rigid, inert substrate, that all six $\{100\}$ faces have the same energy, and that $0\le W<2g$. The orientation is given, not predicted. Strain, edge energies and atomic layers are left out at first and are estimated or bounded below.

\subsection*{The construction}

Each plane is placed at a distance from the Wulff centre proportional to its energy, with a common scale $s$ fixed by the volume. The four sides and the top are at distance $sg$, and the substrate plane is $s(g-W)$ below the centre. The width $w$ and height $h$ are therefore
\begin{align}
w&=sg+sg=2sg,\\
h&=sg+s(g-W)=s(2g-W).
\end{align}
Dividing removes the scale:
\begin{equation}
\boxed{\frac hw=\frac{2g-W}{2g}=1-\frac{W}{2g}}
\label{eq:ratio}
\end{equation}
With your numbers,
\begin{equation}
\frac hw=1-\frac{0.8}{2\times1.0}=0.6 .
\end{equation}
Your drawing had the substrate plane at $sW$ instead of $s(g-W)$, which gives $(1.0+0.8)/2.0=0.9$. The trend with adhesion exposes the error: your version makes the crystal taller as adhesion grows, although stronger adhesion should favour a larger contact area.

For $W=0$ the ratio is 1, the free cube. For $W=g$ the substrate plane passes through the Wulff centre and the ratio is $1/2$. For $g<W<2g$ the bottom distance is negative, which means that the plane lies above the centre; equation \eqref{eq:ratio} still holds. As $W\to2g$ the ratio tends to zero. The side walls stay vertical throughout this range, so adhesion shows up in the height and not in a contact angle.

\subsection*{The same result from the energy of a box}

A square box has one top face of area $w^2$, four sides of area $wh$ and a contact area $w^2$. Relative to the bare substrate its energy is
\begin{equation}
E=gw^2+4gwh+(g-W)w^2=(2g-W)w^2+4gwh .
\label{eq:box}
\end{equation}
At fixed volume $V=w^2h$ we have $h=V/w^2$, hence
\begin{align}
E(w)&=(2g-W)w^2+\frac{4gV}{w},\\
\frac{dE}{dw}&=2(2g-W)w-\frac{4gV}{w^2}.
\end{align}
Setting the derivative to zero and inserting $V=w^2h$ gives $2(2g-W)w=4gh$, which is equation \eqref{eq:ratio}. The second derivative, $2(2g-W)+8gV/w^3$, is positive, so this is a minimum.

The formula also shows where the problem stops having a solution. If $W=2g$, then $E=4gV/w$ falls steadily as the box spreads. If $W>2g$, the first term drives $E$ to $-\infty$. In both cases the crystal wets the substrate completely and no finite island is in equilibrium.

\subsection*{Is it the lowest energy among all shapes?}

Yes, provided that ``only $\{100\}$ facets'' is read as a condition on the energies of the other faces. A face with unit normal $\mathbf n$ must satisfy
\begin{equation}
g(\mathbf n)\ge g\left(|n_x|+|n_y|+|n_z|\right).
\label{eq:facet}
\end{equation}
The right side is the cost of replacing the tilted face by small $\{100\}$ steps. For $\{110\}$ the condition requires at least $\sqrt2\,g=1.414\ \mathrm{J/m^2}$, and for $\{111\}$ at least $\sqrt3\,g=1.732\ \mathrm{J/m^2}$. Below these values the corresponding planes cut edges or corners of the box, and the crystal has further facets. These two thresholds are necessary but not sufficient: the condition must hold for every direction, including faces tilted only slightly away from $\{100\}$.

Take any body of volume $V$ standing on the substrate. Let $A$ be its contact area, and let $P_x$, $P_y$, $P_z$ be the areas of its shadows along the three axes. With $S$ the free surface, condition \eqref{eq:facet} gives
\begin{equation}
E\ge g\int_S\left(|n_x|+|n_y|+|n_z|\right)dA+(g-W)A .
\label{eq:start}
\end{equation}
A line parallel to $x$ that passes through the body enters it and leaves it at least once, so $\int_S|n_x|\,dA\ge2P_x$. The contact face has $n_x=0$ and takes no part. The same holds for $y$. Along $z$ the whole surface contributes at least $2P_z$, of which the contact face supplies $A$, so the free surface supplies at least $2P_z-A$. Therefore
\begin{align}
E&\ge g(2P_x+2P_y+2P_z-A)+(g-W)A\nonumber\\
&=2g(P_x+P_y+P_z)-WA\nonumber\\
&\ge2g(P_x+P_y)+(2g-W)P_z .
\label{eq:shadow}
\end{align}
The last step uses $A\le P_z$ and $W\ge0$.

Next we need a relation between the shadows and the volume. Let $a(z)$ be the area of the horizontal slice at height $z$, and let $\ell_x(z)$ and $\ell_y(z)$ be the lengths of its projections on the $x$ and $y$ axes. The slice fits inside the shadow $P_z$, so $a\le P_z$. It also fits inside the product of its projections, so $a\le\ell_x\ell_y$. Multiplying the two inequalities and taking the root gives $a\le\sqrt{P_z}\sqrt{\ell_x\ell_y}$. Integrating over $z$ and using the Cauchy--Schwarz inequality,
\begin{align}
V=\int a\,dz&\le\sqrt{P_z}\int\sqrt{\ell_x\ell_y}\,dz\nonumber\\
&\le\sqrt{P_z}\left(\int\ell_x\,dz\right)^{1/2}\left(\int\ell_y\,dz\right)^{1/2}.
\end{align}
The integral of $\ell_x$ is the shadow in the $xz$ plane, which is $P_y$, and the integral of $\ell_y$ is $P_x$. Hence $V^2\le P_xP_yP_z$.

Finally, the arithmetic mean of the three terms in \eqref{eq:shadow} is at least their geometric mean:
\begin{align}
E&\ge3\left[(2gP_x)(2gP_y)(2g-W)P_z\right]^{1/3}\nonumber\\
&\ge3\left[4g^2(2g-W)\right]^{1/3}V^{2/3}.
\label{eq:bound}
\end{align}
A square box has $P_x=P_y=wh$ and $P_z=w^2$, so $P_xP_yP_z=w^4h^2=V^2$, and the volume inequality becomes an equality. The two means agree when the three terms are equal, that is, when $2gwh=(2g-W)w^2$. This is the Winterbottom ratio again. The box reaches a bound that no body can beat, so it is a global minimum.

As a numerical test of \eqref{eq:bound}, about 400 random bodies were built from unit cubes, in blocks of 2 to 10 cubes per side, and their faces counted. The lowest ratio of energy to bound was 1.003. For 400 random convex bodies with tilted faces, each priced at the least value allowed by \eqref{eq:facet}, the lowest ratio was 1.15.

\subsection*{An island 10 nm wide}

Take a volume of $600\ \mathrm{nm^3}$. From $V=w^2h=0.6\,w^3$,
\begin{equation}
w=\left(\frac{600}{0.6}\right)^{1/3}\mathrm{nm}=10.0\ \mathrm{nm},\qquad h=6.0\ \mathrm{nm}.
\end{equation}
Equation \eqref{eq:box} gives the energy:
\begin{align}
E_{\min}&=\left(1.2\times10^2+4\times1.0\times10\times6\right)\mathrm{(J/m^2)\,nm^2}\nonumber\\
&=3.60\times10^{-16}\ \mathrm J=2247\ \mathrm{eV}.
\end{align}
A free cube of the same volume has a side of 8.43 nm and an energy of 2664 eV. Adhesion has lowered the crystal by about 2.4 nm and widened it by about 1.6 nm.

The ratio is no more certain than its inputs. At fixed $g$, equation \eqref{eq:ratio} gives $\delta(h/w)=-\delta W/(2g)$. An adhesion work of 0.7 or $0.9\ \mathrm{J/m^2}$ therefore gives 0.65 or 0.55.

\subsection*{How firmly the energy holds the shape}

To judge the neglected effects, we need the energy of a box whose ratio $r=h/w$ is not the best one. At fixed volume $w=(V/r)^{1/3}$, so $w^2=V^{2/3}r^{-2/3}$ and $wh=rw^2=V^{2/3}r^{1/3}$. Let $r_0=1-W/(2g)$, so that $2g-W=2gr_0$, and write $r=xr_0$. Then
\begin{align}
E&=V^{2/3}\left[2gr_0\,r^{-2/3}+4g\,r^{1/3}\right]\nonumber\\
&=2g\,r_0^{1/3}V^{2/3}\left(x^{-2/3}+2x^{1/3}\right).
\end{align}
At $x=1$ the bracket equals 3. Dividing by this minimum and setting $u=\ln x$,
\begin{equation}
\frac{E}{E_{\min}}=\frac{e^{-2u/3}+2e^{u/3}}{3}\simeq1+\frac{u^2}{9}.
\label{eq:soft}
\end{equation}
The linear terms $-2u/3$ and $+2u/3$ cancel; the quadratic terms $2u^2/9$ and $u^2/9$ add to $u^2/3$, and the prefactor $1/3$ makes this $u^2/9$. The small coefficient means that the minimum is shallow: an extra energy of a few per cent can matter a good deal.

\paragraph{Misfit strain.} Suppose the crystal must stretch by a strain $e$ in both in-plane directions to match the substrate. One permitted state is uniform stretching with no stress on the top plane. In isotropic linear elasticity the in-plane stress is then $Ye/(1-\nu)$, with $Y$ Young's modulus and $\nu$ Poisson's ratio. The energy density is half of stress times strain, summed over two directions, which is $Me^2$ with $M=Y/(1-\nu)$. The true elastic energy is lower, because the island can relax near its side walls. It therefore lies between 0 and $U=Me^2V$.

This bounds the shape without solving the elastic problem. Let $r_*$ be the best ratio with strain included, and $E_{\rm el}$ the elastic energy. Then
\begin{equation}
E(r_*)\le E(r_*)+E_{\rm el}(r_*)\le E(r_0)+E_{\rm el}(r_0)\le E_{\min}+U .
\end{equation}
So $r_*$ lies where the surface energy exceeds its minimum by at most $U$. The argument compares square boxes with a coherent interface. It leaves out surface stress, whose energy is linear in the strain and can exceed $U$, which is quadratic, at small misfit; the limits below are strict only without it.

Take $Y=150\ \mathrm{GPa}$ and $\nu=0.25$ as an illustration, so that $M=200\ \mathrm{GPa}$. Many oxides are stiffer, which makes $U$ larger and the limits below wider. A misfit of 0.2\% gives $U=3.0\ \mathrm{eV}$, or 0.13\% of $E_{\min}$, and confines the ratio to between 0.54 and 0.67. A misfit of 1\% gives $U=75\ \mathrm{eV}$, or 3.3\%, and confines it only to between 0.35 and 1.05. These are limits, not predicted shifts, and they are generous. A taller box relaxes more, so strain moves the ratio upward only. For a box clamped to a rigid substrate the relaxed elastic energy is about $0.2\,U$ at $r=0.6$, and the best ratio rises only to about 0.601 at 0.2\% and 0.62 at 1\%. Since $U$ grows as $V$ and $E_{\min}$ as $V^{2/3}$, the limits widen for larger islands at the same misfit.

\paragraph{Edges.} Give all twelve edges, contact line included, an energy $\varepsilon$ per length. This adds $\varepsilon(8w+4h)$. At fixed volume $w\propto e^{-u/3}$ and $h\propto e^{2u/3}$, so the derivative of the added energy with respect to $u$ is $\tfrac83\varepsilon(h-w)$. For $\varepsilon>0$ and $h<w$ it is negative, and the crystal becomes slightly taller. With an assumed $\varepsilon=\pm0.1\ \mathrm{nJ/m}$ the minimum moves to 0.608 or 0.592. The shift is nearly proportional to $\varepsilon$, and larger values are possible: $g$ times a layer height of 0.25 nm is $0.25\ \mathrm{nJ/m}$, which gives about 0.62.

\paragraph{Atomic layers.} A real height changes in steps. One extra layer of 0.25 nm at fixed volume makes $h=6.25\ \mathrm{nm}$ and the ratio 0.638, at a cost of 0.93 eV if the width can take any value. The side faces also advance by whole layers, and incomplete layers have steps whose energy is not counted here, so the real cost can be much larger. Since one layer in height shifts the ratio by about 0.04, equation \eqref{eq:ratio} cannot be expected to hold to the second decimal for an island of arbitrary volume.

\paragraph{Temperature.} If $u$ is treated as a continuous classical variable with uniform weight, the energy $E_{\min}u^2/9$ has the thermal mean $k_{\rm B}T/2$. Hence
\begin{equation}
\sqrt{\langle u^2\rangle}=\sqrt{\frac{9k_{\rm B}T}{2E_{\min}}} .
\end{equation}
At 900 K, $k_{\rm B}T=0.078\ \mathrm{eV}$ and the result is 0.012, or about 0.007 in the ratio. One full layer changes the ratio by 0.038, which is more than this, and its cost of 0.93 eV is about $12\,k_{\rm B}T$. If the height changes only by full layers, such changes are therefore rare for this island, whose best height happens to be a whole number of layers. For another volume the best height may lie between two layers, and the two nearest heights can then be closer in energy. How close they are depends also on the steps of incomplete layers, which are not treated here. The continuous estimate should therefore not be read as the size of the real fluctuations.

\subsection*{Where the ratio applies}

The parameters are round numbers, not data for a particular oxide. In fluorite-derived oxides such as ZrO$_2$ and HfO$_2$ the lowest-energy faces are of $\{111\}$ type, so the facet condition fails and the island is not a box. In a crystal of lower than cubic symmetry the six $\{100\}$-type faces need not be equivalent. If the top and contact faces have free energy $g_z$ and the sides $g$, the construction gives $h/w=(2g_z-W)/(2g)$. At fixed $W$ and $g$, raising $g_z$ above $g$ by a fraction $\delta$ thus raises the ratio by $\delta$. Nor does equation \eqref{eq:ratio} set the aspect ratio of a grain that crystallizes inside a continuous film, where the film thickness and neighbouring grains restrict its shape. For a separate island that can reach equilibrium, the estimates here constrain the effect of misfit only weakly: at 1\% and $M=200\ \mathrm{GPa}$ the bound allows any ratio from 0.35 to 1.05, although the relaxed elastic energy of a coherent square box moves it only upward, to about 0.62. The value 0.6 is the answer for an unstrained crystal. The facet condition is what makes the shape a full box; if further facets cut edges or corners, the ratio stays 0.6 as long as the top and side $\{100\}$ faces still set the height and the width. The numerical output below lists the values used here, apart from the relaxed elastic energy with the ratios that follow from it and the larger edge energy.

\section*{Computed values}
\begin{verbatim}
surface energy g: 1.0 J/m^2
adhesion work W: 0.8 J/m^2
effective bottom energy g - W: 0.2 J/m^2
height/width from construction: 0.6000
height/width from minimization: 0.6000
wrong ratio, W used as bottom distance: 0.90
least {110} energy for a box: 1.414 J/m^2
least {111} energy for a box: 1.732 J/m^2
volume: 600 nm^3
width: 10.000 nm
height: 6.000 nm
scale s = w/(2g): 5.000 nm per J/m^2
minimum energy: 2246.9 eV
minimum energy: 3.600e-16 J
free cube side: 8.434 nm
free cube energy: 2664.0 eV
lowest energy/bound, voxel bodies: 1.0029
lowest energy/bound, convex bodies: 1.1525
ratio for W = 0.7 J/m^2: 0.650
ratio for W = 0.9 J/m^2: 0.550
Young modulus: 150 GPa, Poisson: 0.25
biaxial modulus: 200 GPa
misfit 0.2 %: elastic energy at most 3.00 eV
  share of minimum energy: 0.13 %
  ratio confined to 0.538 ... 0.670
misfit 1.0 %: elastic energy at most 74.90 eV
  share of minimum energy: 3.33 %
  ratio confined to 0.353 ... 1.054
edge energy: 0.1 nJ/m
ratio with edge energy +: 0.6079
ratio with edge energy -: 0.5919
layer height: 0.25 nm
ratio with one extra layer: 0.6379
energy cost of that shape: 0.93 eV
temperature: 900 K, kT: 0.0776 eV
thermal spread of ln(ratio): 0.0125
thermal spread of ratio: 0.0075
\end{verbatim}
